\section*{The order of limits in the Kelvin formula for the Seebeck coefficient}

The Kelvin formula of Peterson and Shastry obtains a thermopower from thermodynamics:
\begin{equation}
S_K=-\frac1q\left(\frac{\partial\mu}{\partial T}\right)_n=\frac1q\left(\frac{\partial s}{\partial n}\right)_T .
\end{equation}
Here $q$ is the carrier charge, with its sign, $n$ the carrier density, $s$ the entropy density and $\mu$ the chemical potential. The two forms agree because the free energy density obeys $df_{\rm free}=-s\,dT+\mu\,dn$. The assumption examined here is an order of limits: the frequency $\omega$ of the driving fields goes to zero before their wavevector $k$ does.

The sign convention is that, at zero current, minus the gradient of the electrochemical potential divided by $q$ equals $S\nabla T$.

\subsection*{Step 1. Keep both $k$ and $\omega$}

Take independent carriers in an isotropic band, with density of states $g(E)$, speed $v(E)$ and elastic, isotropic scattering with relaxation time $\tau(E)$. Apply two weak fields varying as $e^{i(kx-\omega t)}$: an electric potential $\varphi$, and Luttinger's field $\theta$, whose gradient stands for $\nabla T/T$. Together they shift the energy of a carrier by
\begin{equation}
U=q\varphi+(E-\mu)\theta .
\end{equation}
Let $f$ be the Fermi function, $f'=df/dE$, and split the change of the distribution into an isotropic part $\delta f_0$ and an anisotropic part $\delta f_1$. For $\omega\tau\ll1$ and $kv\tau\ll1$ the linearised Boltzmann equation gives
\begin{equation}
\delta f_1=-ik\tau v_x\left[\delta f_0+(-f')U\right].
\end{equation}
Its angular average is $-i\omega\,\delta f_0+ik\langle v_x\,\delta f_1\rangle_{\rm angle}=0$. In $d$ dimensions the diffusivity is $D(E)=v^2\tau/d$, so
\begin{equation}
\delta f_0=-(-f')\,U\,R,\qquad R(E)=\frac{Dk^2}{Dk^2-i\omega}.
\end{equation}

\textbf{Pause and predict.} What condition on the density change corresponds to zero current?

Particle conservation reads $\omega\,\delta n=k j$, with $j$ the particle current density. At nonzero $\omega$ and $k$, zero current therefore means $\delta n=0$. Integrating $g\,\delta f_0$ over energy and setting the result to zero fixes $\varphi/\theta$, and the convention for $S$ then gives
\begin{equation}
S(k,\omega)=\frac{1}{qT}\,\frac{\int g\,(-f')\,R\,(E-\mu)\,dE}{\int g\,(-f')\,R\,dE}.
\end{equation}

\subsection*{Step 2. Find where the assumption enters}

\textbf{Pause and predict.} The limits act through $R$. What becomes of $R$ in each order?

\emph{Static limit first.} With $k$ fixed and $\omega\to0$, $R\to1$ at every energy where $D>0$. The diffusivity drops out. To identify what remains, differentiate $n=\int g f\,dE$ with respect to $T$ at fixed $n$:
\begin{equation}
0=\int g\,(-f')\left[\left(\frac{\partial\mu}{\partial T}\right)_n+\frac{E-\mu}{T}\right]dE .
\end{equation}
Hence the static limit of $S(k,\omega)$ is $S_K$.

\emph{Uniform limit first.} With $\omega$ fixed and $k\to0$, $R\to iDk^2/\omega$. The factor $ik^2/\omega$ cancels between numerator and denominator, but $D(E)$ stays as a weight. This is the transport order, and its result is called $S$ below.

\subsection*{Step 3. Drop the assumption}

Let $\langle\cdot\rangle$ denote the average over energy with weight $g(-f')$. The two limits are
\begin{equation}
S_K=\frac{\langle E\rangle-\mu}{qT},\qquad
S=\frac{1}{qT}\left[\frac{\langle DE\rangle}{\langle D\rangle}-\mu\right].
\end{equation}

\textbf{Pause and predict.} Subtract them. Which statistical quantity appears?

It is a covariance:
\begin{equation}
S-S_K=\frac{1}{qT}\,\frac{\langle DE\rangle-\langle D\rangle\langle E\rangle}{\langle D\rangle}.
\end{equation}
If $D$ does not depend on energy, the difference vanishes. For the first correction, expand $D$ to linear order about $\bar E=\langle E\rangle$. The covariance becomes $D'(\bar E)$ times the variance of $E$, and $\langle D\rangle$ becomes $D(\bar E)$:
\begin{equation}
\Delta S=\frac{1}{qT}\left.\frac{d\ln D}{dE}\right|_{\bar E}\left(\langle E^2\rangle-\bar E^2\right).
\end{equation}

\textbf{Check against a degenerate gas.} If $\mu$ lies many $k_BT$ above the band edge and $g$ and $D$ vary smoothly there, the variance is $\pi^2k_B^2T^2/3$ to leading order. Then
\begin{equation}
\Delta S=\frac{\pi^2k_B^2T}{3q}\,\frac{d\ln(v^2\tau)}{dE},
\end{equation}
evaluated at $\mu$. Added to $S_K=(\pi^2k_B^2T/3q)\,d\ln g/dE$, it gives the Mott formula with $g v^2\tau$ inside the logarithm.

\subsection*{Step 4. Size in a hot two-dimensional channel}

Consider a model n-type semiconductor channel at 600 K, with $q=-e$. Its assumed parameters are a sheet density of 0.05 nm$^{-2}$, an effective mass of 0.5 electron masses, a combined spin and valley degeneracy of 4, and a relaxation time independent of energy. The band is parabolic with its edge at $E=0$, so $v^2\propto E$ and $D\propto E$. The linear expansion of $D$ then terminates by itself, and $\Delta S$ is the whole difference $S-S_K$ in this model.

\textbf{Pause and predict.} Estimate $\Delta S$ in the dilute limit, where the weight is proportional to $e^{-x}$ with $x=E/k_BT$.

The mean and the variance of $x$ are both 1, so $\Delta S\to k_B/q$, which is −0.0862 mV/K.

At the stated density, the constant density of states is $G=g_d m^*/(2\pi\hbar^2)$, where $g_d$ is the degeneracy and $m^*$ the effective mass. With $u=n/(Gk_BT)$ and $\eta=\mu/k_BT$, integrating the Fermi function gives
\begin{equation}
\eta=\ln(e^u-1),\qquad \langle x\rangle=\frac{u}{1-e^{-u}},\qquad
\langle x^2\rangle=\frac{2F_1}{1-e^{-u}},
\end{equation}
where $F_1=\int_0^\infty x\,dx/(1+e^{x-\eta})$. Therefore
\begin{equation}
S_K=\frac{k_B}{q}\left(\langle x\rangle-\eta\right),\qquad
\Delta S=\frac{k_B}{q}\,\frac{\langle x^2\rangle-\langle x\rangle^2}{\langle x\rangle}.
\end{equation}
The parameters give $u=0.231$ and $\eta=-1.35$, and the thermopowers are:

\begin{center}
\begin{tabular}{lr}
Quantity & Value (mV/K)\\
\hline
Kelvin value $S_K$ & −0.212\\
Correction $\Delta S$ & −0.0860\\
Transport value $S=S_K+\Delta S$ & −0.298
\end{tabular}
\end{center}

The correction is 40.5 percent of the Kelvin value. It has the same sign, so the static order of limits gives too small a magnitude in this model. The dilute estimate reproduces $\Delta S$ to within one percent.

\subsection*{Step 5. Change the scattering law}

\textbf{Pause and predict.} Keep the density and temperature, but assume $\tau\propto E^r$. Which $r$ makes the Kelvin formula agree with the transport result?

Now $D\propto E^{1+r}$, so $r=-1$ makes $D$ constant and the correction vanish. For other $r$, the first correction is $1+r$ times the $\Delta S$ of Step 4.

Take $r=1$ as a test of the expansion. The first correction is −0.172 mV/K. The full covariance, with $D\propto x^2$, gives
\begin{equation}
S-S_K=\frac{k_B}{q}\left(\frac{\langle x^3\rangle}{\langle x^2\rangle}-\langle x\rangle\right),
\end{equation}
or −0.170 mV/K. The linear expansion overshoots by 1.4 percent, which is the effect of the curvature of $D(E)$ in this case.